# Supercell energy with a point countercharge at the body centre: verification in Python

```python
"""Residual energy of a charged cubic supercell with a point countercharge.

Result under test: charge +q at the corner and -q at the body centre of a
cube of side L in a dielectric eps have the energy per cell
    E_point = -M q^2/(4 pi eps0 eps d),  d = sqrt(3) L/2,
relative to infinitely separated charges, at zero average field.
M is the CsCl Madelung constant; M_L = 2 M/sqrt(3) refers to L.
A uniform background gives -(alpha/2) q^2/(4 pi eps0 eps L) instead.
Lengths are in nm and energies in eV; q is one elementary charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
eps = 11.7            # rough, silicon
a_si = 0.543          # nm, rough, silicon


def integer_grid(nmax):
    r = np.arange(-nmax, nmax + 1)
    h, k, l = np.meshgrid(r, r, r, indexing="ij")
    return np.stack([h.ravel(), k.ravel(), l.ravel()], axis=1)


waves = integer_grid(24)
n2 = np.sum(waves**2, axis=1)
keep = n2 > 0
n2 = n2[keep]
parity = np.where(n2 % 2 == 0, 1.0, -1.0)   # phase at the body centre


# Dimensionless constants from the Gaussian Fourier sums
def point_coefficient(s, n2_max=None):
    use = n2 % 2 == 1
    if n2_max is not None:
        use = use & (n2 <= n2_max)
    m = n2[use]
    total = np.sum(np.exp(-4 * np.pi**2 * s**2 * m) / m)
    return 2 / np.pi * total - 1 / (np.sqrt(np.pi) * s)


def uniform_coefficient(s):
    total = np.sum(np.exp(-4 * np.pi**2 * s**2 * n2) / n2)
    return (total / (2 * np.pi) - 1 / (2 * np.sqrt(np.pi) * s)
            - 2 * np.pi * s**2)


M_L = -point_coefficient(0.08)
M = M_L * np.sqrt(3) / 2
alpha = -2 * uniform_coefficient(0.08)

# Test 1: direct real-space sums over a finite cube of neutral cells
N = 25
cells = integer_grid(N).astype(float)
centre = np.array([0.5, 0.5, 0.5])


def direct_potential(site, positions, charges):
    phi = 0.0
    for p, c in zip(positions, charges):
        r = np.linalg.norm(cells + p - site, axis=1)
        phi += c * np.sum(1 / r[r > 1e-9])
    return phi


def direct_energy(positions, charges):
    plus = direct_potential(np.zeros(3), positions, charges)
    minus = direct_potential(centre, positions, charges)
    return 0.5 * (plus - minus)


corners = [np.array([x, y, z]) for x in (-0.5, 0.5)
           for y in (-0.5, 0.5) for z in (-0.5, 0.5)]
direct_symmetric = direct_energy([np.zeros(3)] + corners,
                                 [1.0] + [-0.125] * 8)
direct_dipolar = direct_energy([np.zeros(3), centre], [1.0, -1.0])
assert abs(direct_symmetric + M_L) < 1e-4
# the finite cube leaves an error that falls as 1/N^2
assert abs(direct_dipolar - (-M_L + np.pi / 2)) < 3e-3

# Test 2: alpha from lattice sum minus integral over the same cube.
# The neutral cubes have mean potential pi/6, which is subtracted.
cube_potential = 1.5 * dblquad(
    lambda y, x: 1 / np.sqrt(x * x + y * y + 0.25),
    -0.5, 0.5, -0.5, 0.5)[0]
r_cells = np.linalg.norm(cells, axis=1)
lattice_minus_cube = (np.sum(1 / r_cells[r_cells > 0])
                      - cube_potential * (2 * N + 1)**2)
alpha_direct = np.pi / 6 - lattice_minus_cube
assert abs(alpha_direct - alpha) < 1e-4


# Energy of finite-width charges from Poisson's equation in the cell
def inverse_eps(g2, screen):
    x = g2 * screen**2
    return 1 / eps + (1 - 1 / eps) * x / (1 + x)


def self_energy(width, screen):
    value = quad(lambda g: np.exp(-(width * g)**2)
                 * inverse_eps(g * g, screen), 0, 12 / width,
                 epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return coulomb / np.pi * value


def cell_energy(L, width, counter_width=None, screen=0.0):
    """Interaction energy; no counter_width means uniform background."""
    g2 = (2 * np.pi / L)**2 * n2
    rho = np.exp(-width**2 * g2 / 2)
    isolated = self_energy(width, screen)
    if counter_width is not None:
        rho = rho - parity * np.exp(-counter_width**2 * g2 / 2)
        isolated += self_energy(counter_width, screen)
    total = np.sum(rho**2 * inverse_eps(g2, screen) / g2)
    return 2 * np.pi * coulomb / L**3 * total - isolated


def point_formula(L, permittivity=eps):
    return -M * coulomb / (permittivity * np.sqrt(3) * L / 2)


def uniform_formula(L):
    return -alpha / 2 * coulomb / (eps * L)


# Test 3: three cell sizes, fixed and unequal charge widths
w_defect, w_counter = 0.10, 0.08
for multiple in (2, 3, 4):
    L = multiple * a_si
    spread = 2 * np.pi * w_defect**2 * coulomb / (eps * L**3)
    assert abs(cell_energy(L, w_defect, w_counter)
               - point_formula(L)) < 1e-6
    assert abs(cell_energy(L, w_defect)
               - uniform_formula(L) - spread) < 1e-6

# Test 4: short-range screening in the worked cell
L = 3 * a_si
d = np.sqrt(3) * L / 2
screen = 0.10         # nm, rough
w = 0.05
shift_point = cell_energy(L, w, w, screen) - cell_energy(L, w, w)
shift_uniform = cell_energy(L, w, None, screen) - cell_energy(L, w)
shift_formula = (-2 * np.pi * screen**2 * (1 - 1 / eps)
                 * coulomb / L**3)
assert abs(shift_uniform - shift_formula) < 1e-6
assert abs(shift_point) < 5e-5

# Short shell table, accurate enough for hand calculation
s_table = 0.12
table_result = point_coefficient(s_table, 21)
assert abs(table_result + M_L) < 1e-5

# Nearest silicon atom to the body centre of the worked cell
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
near = integer_grid(3)
atoms = (near[:, None, :] + basis[None, :, :]).reshape(-1, 3)
nearest = a_si * np.min(np.linalg.norm(atoms - 1.5, axis=1))

# Rough sizes of effects outside the model
E_point = point_formula(L)
E_uniform = uniform_formula(L)
eps_change = point_formula(L, 1.1 * eps) - E_point
bulk_gpa = 98.0       # GPa, rough
misfit = 0.1 * a_si**3 / 8
bulk_ev = bulk_gpa * 1e9 * 1e-27 / const.e
elastic = bulk_ev * misfit**2 / (2 * L**3)
gap, binding = 1.1, 0.05          # eV, rough
transfer_cost = gap - 2 * binding - E_point
assert transfer_cost > 0

print("Shell table, Gaussian width s = sigma/L =", s_table)
for m in (1, 3, 5, 9, 11, 13, 17, 19, 21):
    count = np.count_nonzero(n2 == m)
    term = count * np.exp(-4 * np.pi**2 * s_table**2 * m) / m
    print(f"  n^2 = {m:2d}, vectors = {count:2d}, term = {term:.6f}")
print(f"Self-energy term 1/(sqrt(pi) s) = "
      f"{1 / (np.sqrt(np.pi) * s_table):.6f}")
print(f"Energy coefficient from table = {table_result:.5f}")
print(f"CsCl Madelung constant M (nearest neighbour) = {M:.5f}")
print(f"M_L = 2M/sqrt(3) = {M_L:.5f}")
print(f"Direct sum, dipole-free cells = {direct_symmetric:.5f}")
print(f"Direct sum, dipolar cells = {direct_dipolar:.4f}")
print(f"Expected for dipolar cells = {-M_L + np.pi / 2:.4f}")
print(f"Simple cubic alpha = {alpha:.5f}, alpha/2 = {alpha / 2:.5f}")
print(f"alpha from direct sum = {alpha_direct:.5f}")
print(f"Mutual term alpha - M_L = {alpha - M_L:.5f}")
print(f"Ratio point/uniform = {E_point / E_uniform:.4f}")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"Rough permittivity = {eps}, lattice constant = {a_si} nm")
for multiple in (2, 3, 4):
    side = multiple * a_si
    print(f"{8 * multiple**3} atoms: L = {side:.3f} nm, "
          f"E_point = {point_formula(side):.4f} eV, "
          f"E_uniform = {uniform_formula(side):.4f} eV")
print(f"Worked cell: L = {L:.3f} nm, d = {d:.4f} nm")
print(f"e^2/(4 pi eps0 eps d) = {coulomb / (eps * d):.5f} eV")
print(f"Correction to add, point countercharge = {-E_point:.4f} eV")
print(f"Body centre to nearest Si atom = {nearest:.3f} nm")
print(f"Energy change if eps is 10% larger = {eps_change:.4f} eV")
print(f"Rough screening length = {screen:.2f} nm")
print(f"Test charge width in screening model = {w:.2f} nm")
print(f"Screening shift, point countercharge = {shift_point:.1e} eV")
print(f"Screening shift, uniform background = {shift_uniform:.4f} eV")
print(f"Rough bulk modulus = {bulk_gpa:.0f} GPa")
print(f"Rough misfit volume = {misfit:.4f} nm^3")
print(f"Rough elastic image energy = {elastic:.1e} eV")
print(f"Rough gap = {gap} eV, each binding energy = {binding} eV")
print(f"Rough electron transfer cost = {transfer_cost:.2f} eV")
print("PASS")
```

Running it gives:

```
Shell table, Gaussian width s = sigma/L = 0.12
  n^2 =  1, vectors =  6, term = 3.398283
  n^2 =  3, vectors =  8, term = 0.484500
  n^2 =  5, vectors = 24, term = 0.279758
  n^2 =  9, vectors = 30, term = 0.019992
  n^2 = 11, vectors = 24, term = 0.004198
  n^2 = 13, vectors = 24, term = 0.001139
  n^2 = 17, vectors = 48, term = 0.000179
  n^2 = 19, vectors = 24, term = 0.000026
  n^2 = 21, vectors = 48, term = 0.000015
Self-energy term 1/(sqrt(pi) s) = 4.701580
Energy coefficient from table = -2.03536
CsCl Madelung constant M (nearest neighbour) = 1.76267
M_L = 2M/sqrt(3) = 2.03536
Direct sum, dipole-free cells = -2.03536
Direct sum, dipolar cells = -0.4647
Expected for dipolar cells = -0.4646
Simple cubic alpha = 2.83730, alpha/2 = 1.41865
alpha from direct sum = 2.83731
Mutual term alpha - M_L = 0.80194
Ratio point/uniform = 1.4347
e^2/(4 pi eps0) = 1.43996 eV nm
Rough permittivity = 11.7, lattice constant = 0.543 nm
64 atoms: L = 1.086 nm, E_point = -0.2307 eV, E_uniform = -0.1608 eV
216 atoms: L = 1.629 nm, E_point = -0.1538 eV, E_uniform = -0.1072 eV
512 atoms: L = 2.172 nm, E_point = -0.1153 eV, E_uniform = -0.0804 eV
Worked cell: L = 1.629 nm, d = 1.4108 nm
e^2/(4 pi eps0 eps d) = 0.08724 eV
Correction to add, point countercharge = 0.1538 eV
Body centre to nearest Si atom = 0.235 nm
Energy change if eps is 10% larger = 0.0140 eV
Rough screening length = 0.10 nm
Test charge width in screening model = 0.05 nm
Screening shift, point countercharge = -6.6e-06 eV
Screening shift, uniform background = -0.0191 eV
Rough bulk modulus = 98 GPa
Rough misfit volume = 0.0020 nm^3
Rough elastic image energy = 2.8e-04 eV
Rough gap = 1.1 eV, each binding energy = 0.05 eV
Rough electron transfer cost = 1.15 eV
PASS
```
